**Kelvin relation with free and frozen phonons**

The program tests that \(\Pi=TS\) holds when electrons and phonons both respond to the field and to the temperature gradient, and that it fails by the drag term when phonons are frozen under the field. Here \(S\) is the Seebeck coefficient, \(\Pi\) the total heat current per electric current at uniform temperature \(T\), and \(G\), \(\Gamma_e\) and \(\Gamma_p\) are the electron–phonon, electron-background and phonon-background frictions per volume. The collision matrix comes from numerical differentiation of the nonlinear golden-rule rates, and its symmetry is asserted rather than imposed. Further assertions compare the solved equations with the closed two-mode formulas, with the slow-sound limits of acoustic scattering, and with the limit of vanishing phonon relaxation time. The Kelvin relation is also asserted for resolved phonon wavenumbers, a higher carrier density and two wavenumber-dependent phonon relaxation times. For rough parameters in the regime of lightly doped n-type silicon at 100 K, the two-mode output gives \(\Pi\approx-238\) mV with free phonons and \(-95\) mV with frozen ones. The mobility changes by only about 0.03% in the same comparison.

## Verification by program

```python
"""Phonon drag and the Kelvin relation Pi = T*S.

Result under test: electrons (charge -e) and acoustic phonons that exchange
momentum obey Pi = T*S when both respond to the electric field E and to the
temperature gradient. Holding phonons in equilibrium under E, but not under
the gradient, loses the drag part of Pi and breaks the relation.

S = E/grad(T) at zero current; Pi = total heat current / electric current at
uniform T. G: electron-phonon friction per volume; Gamma_e, Gamma_p: friction
of electrons and phonons with everything else; A: thermal force coefficient of
the phonons; s: sound speed; mu: chemical potential from the band edge.
Electron modes are hbar*k_x*(energy/kT)**power, phonon modes hbar*q_x*shape(q);
the amplitude of each mode is a velocity. All internal quantities are in SI.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e, m_e
from scipy.integrate import quad

STEP = 1e-20          # complex-step derivative, free of cancellation
LIGHT, HEAVY = 0.19, 0.92   # rough valley masses, units of m_e
BASE = dict(T=100.0, n=1e21, m=(LIGHT**2 * HEAVY)**(1/3) * m_e, valleys=6,
            s=9.0e3, rho=2330.0, Xi=9.0*e, tau_i=1e-11, tau_p=2e-9,
            ph_power=0.0, cut=8.0)


def gauss(a, b, number):
    x, w = np.polynomial.legendre.leggauss(number)
    return 0.5*(b - a)*x + 0.5*(b + a), 0.5*(b - a)*w


def build(powers, resolved, **changes):
    """Collision matrix, driving forces and fluxes, each from its definition."""
    p = {**BASE, **changes}
    T, n, m, s = p['T'], p['n'], p['m'], p['s']
    kT = kB*T
    kth = np.sqrt(2*m*kT)/hbar
    Nc = 2*p['valleys']*(m*kT/(2*np.pi*hbar**2))**1.5
    mu = kT*np.log(n/Nc)
    q, wq = gauss(0, p['cut']*kth, 80)
    shapes = np.eye(len(q)) if resolved else np.ones((1, len(q)))
    ne, size = len(powers), len(powers) + len(shapes)
    sum_q = wq*q**2/(2*np.pi**2)
    phonon_energy = hbar*s*q

    # Absorption k -> k+q: energy conservation fixes k along q.
    t, wt = gauss(0, 6, 48)
    along = m*s/hbar - q/2
    across = np.ones((len(q), 1))*(kth*t)[None, :]
    before = np.array([along[:, None]*np.ones_like(t), across])
    after = np.array([(along + q)[:, None]*np.ones_like(t), across])
    xb, xa = (before**2).sum(0)/kth**2, (after**2).sum(0)/kth**2
    golden = 2*np.pi/hbar*p['Xi']**2*hbar*q/(2*p['rho']*s)
    density = n*np.sqrt(m/(2*np.pi*kT))/(hbar*q)
    events = (sum_q*golden*density)[:, None]*(2*t*wt)[None, :]
    collision = np.zeros((size, size))
    for axis in (0, 1):   # the third Cartesian component is zero
        eb = [hbar*before[axis]*xb**a for a in powers]
        ea = [hbar*after[axis]*xa**a for a in powers]
        ph = hbar*q*shapes*(1.0 if axis == 0 else 0.0)
        for j in range(size):
            fb, fa, chi = 0.0, 0.0, np.zeros(len(q))
            if j < ne:
                fb, fa = eb[j], ea[j]
            else:
                chi = ph[j - ne]
            N = 1/np.expm1((phonon_energy - 1j*STEP*chi)/kT)[:, None]
            net = (np.exp(-xb + 1j*STEP*fb/kT)*N
                   - np.exp(-xa + 1j*STEP*fa/kT)*(N + 1))
            rate = events*net.imag/STEP
            for i in range(ne):
                collision[i, j] += np.sum((eb[i] - ea[i])*rate)/3
            collision[ne:, j] += ph @ rate.sum(1)/3

    # Streaming terms, fluxes and background relaxation.
    r, wr = gauss(0, 7, 80)
    kk = kth*r
    energy, speed = (hbar*kk)**2/(2*m), hbar*kk/m
    sum_k = kth*wr*2*p['valleys']*kk**2/(2*np.pi**2)

    def fermi(en, temp, shift=0.0):
        return np.exp((mu - en + shift)/(kB*temp))

    def planck(temp, shift=0.0):
        return 1/np.expm1((phonon_energy - shift)/(kB*temp))

    psi = np.array([hbar*kk*r**(2*a) for a in powers])
    chi = hbar*q*shapes
    minus_df = -fermi(energy + 1j*STEP*kT, T).imag/(STEP*kT)
    df_dT = fermi(energy, T*(1 + 1j*STEP)).imag/(STEP*T)
    dN_dT = planck(T*(1 + 1j*STEP)).imag/(STEP*T)
    df = np.array([fermi(energy, T, 1j*STEP*a).imag/STEP for a in psi])
    dN = np.array([planck(T, 1j*STEP*a).imag/STEP for a in chi])
    zero = np.zeros(len(shapes))
    drive_E = np.r_[-e*psi @ (sum_k*speed*minus_df)/3, zero]
    drive_T = np.r_[psi @ (sum_k*speed*df_dT)/3, chi @ (sum_q*s*dN_dT)/3]
    flux_J = np.r_[-e*df @ (sum_k*speed)/3, zero]
    flux_Q = np.r_[df @ (sum_k*speed*(energy - mu))/3,
                   dN @ (sum_q*s*phonon_energy)/3]
    tau_q = p['tau_p']*(2*kth/q)**p['ph_power']
    total = collision.copy()
    total[:ne, :ne] += (psi*sum_k) @ df.T/(3*p['tau_i'])
    total[ne:, ne:] += (chi*sum_q/tau_q) @ dN.T/3
    return dict(p=p, ne=ne, C=total, collision=collision, XE=drive_E,
                XT=drive_T, J=flux_J, Q=flux_Q, mu=mu, kth=kth, Nc=Nc)


def full_response(M):
    """Conductivity, Seebeck and Peltier coefficients, all modes free."""
    by_field = np.linalg.solve(M['C'], M['XE'])
    by_gradient = -np.linalg.solve(M['C'], M['XT'])
    sigma = M['J'] @ by_field
    return sigma, -(M['J'] @ by_gradient)/sigma, (M['Q'] @ by_field)/sigma


def one_way(M):
    """Frozen sigma and Pi; one-way drag Seebeck; Pi with phonons restored."""
    a, C = M['ne'], M['C']
    ee, ep, pe, pp = C[:a, :a], C[:a, a:], C[a:, :a], C[a:, a:]
    field_e = np.linalg.solve(ee, M['XE'][:a])
    sigma = M['J'][:a] @ field_e
    frozen = M['Q'][:a] @ field_e/sigma
    field_p = -np.linalg.solve(pp, pe @ field_e)
    repaired = frozen + M['Q'][a:] @ field_p/sigma
    grad_p = -np.linalg.solve(pp, M['XT'][a:])
    grad_e = np.linalg.solve(ee, -M['XT'][:a] - ep @ grad_p)
    return sigma, frozen, -(M['J'][:a] @ grad_e)/sigma, repaired


def close(a, b, tol):
    return abs(a - b) <= tol*abs(b)


POWERS = [0.0, -0.5, 0.5, 1.0]
T, n, m, s = (BASE[x] for x in ('T', 'n', 'm', 's'))
kT, tau_p = kB*T, BASE['tau_p']
two = build([0.0], False)
many = build(POWERS, True)
kth, mu = two['kth'], two['mu']
G = two['collision'][0, 0]

# Friction depends only on the difference of the two drift velocities.
assert np.all(np.abs(two['collision'].sum(axis=1)) < 1e-9*G)
assert np.all(np.abs(two['collision'].sum(axis=0)) < 1e-9*G)


# Friction coefficient from the equilibrium absorption rate.
def friction_integrand(z):
    q = z*kth
    v_par = s - hbar*q/(2*m)
    rate = (np.pi*BASE['Xi']**2/(BASE['rho']*s*hbar)*n
            * np.sqrt(m/(2*np.pi*kT))*np.exp(-m*v_par**2/(2*kT))
            / np.expm1(hbar*s*q/kT))
    return kth*q**2/(2*np.pi**2)*(hbar*q)**2*rate/(3*kT)


G_integral = quad(friction_integrand, 0, BASE['cut'], epsabs=0, epsrel=1e-10)[0]
assert close(G, G_integral, 1e-7)

# Slow sound at fixed stiffness: textbook acoustic scattering must emerge.
inv_tau_th = BASE['Xi']**2*kT*m*kth/(np.pi*hbar**3*BASE['rho']*s**2)
G_elastic = n*m*8/(3*np.sqrt(np.pi))*inv_tau_th
slow = dict(s=s/30, rho=BASE['rho']*900, tau_i=1e3)
assert close(build([0.0], False, **slow)['collision'][0, 0], G_elastic, 1e-4)
sig_slow, pi_slow = one_way(build(POWERS, True, **slow))[:2]
mob_exact = 4*e/(3*np.sqrt(np.pi)*m*inv_tau_th)
assert close(sig_slow/(n*e), mob_exact, 1e-3)
assert abs(-pi_slow*e/kT + mu/kT - 2) < 2e-3

# Separately computed forces and fluxes have equal coefficients.
for M in (two, many):
    assert np.allclose(M['J'], M['XE'], rtol=1e-9, atol=0)
    assert np.allclose(M['Q'], T*M['XT'], rtol=1e-9, atol=0)
    d = np.sqrt(np.diag(M['C']))
    assert np.max(np.abs(M['C'] - M['C'].T)/np.outer(d, d)) < 1e-9


# Phonon force coefficient from the heat capacity of the modelled branch.
def phonon_energy_density(temp):
    def f(z):
        q = z*kth
        return kth*q**2/(2*np.pi**2)*hbar*s*q/np.expm1(hbar*s*q/(kB*temp))
    return quad(f, 0, BASE['cut'], epsabs=0, epsrel=1e-12)[0]


dT = 1e-3*T
C_ph = (phonon_energy_density(T + dT) - phonon_energy_density(T - dT))/(2*dT)
A = C_ph/3
assert close(two['XT'][1], A, 1e-6)

# Closed two-mode formulas against the solved kinetic equations.
s_e = kB*(2.5 - mu/kT)
Gamma_e, Gamma_p = n*m/BASE['tau_i'], T*A/(s**2*tau_p)
ratio_u_v = G/(G + Gamma_p)
S_diff, S_drag = -s_e/e, -A*ratio_u_v/(n*e)
sigma2, S2, Pi2 = full_response(two)
sigma2f, Pi2f, S2one, Pi2rep = one_way(two)
mu_ac = n*e/G
assert close(S2, S_diff + S_drag, 1e-6)
assert close(sigma2/(n*e), n*e/(Gamma_e + G*Gamma_p/(G + Gamma_p)), 1e-6)
assert close(Pi2 - Pi2f, -s**2*tau_p/mu_ac/(1 + G/Gamma_p), 1e-6)
assert close(Pi2f, T*S_diff, 1e-8)
assert close(Pi2f - T*S2, -T*S_drag, 1e-6)
assert close(S2one, S2, 1e-8) and close(Pi2rep, Pi2, 1e-8)

# Kelvin relation with all modes free, and its failure with frozen phonons.
dense = build(POWERS, True, n=1e23)
tau1 = build(POWERS, True, ph_power=1.0)
tau2 = build(POWERS, True, ph_power=2.0)
for M in (two, many, dense, tau1, tau2):
    sig, S, Pi = full_response(M)
    sig0, Pi0, S1, Pi1 = one_way(M)
    assert close(Pi, T*S, 1e-8)
    assert close(Pi1, T*S1, 1e-8)
    assert abs(Pi0 - T*S) > 0.05*abs(T*S)
    assert sig > sig0

# Controls: no drag without phonon memory; cutoff does not set the drag.
no_memory = build([0.0], False, tau_p=1e-16)
assert close(one_way(no_memory)[1], T*full_response(no_memory)[1], 1e-6)
wide = build([0.0], False, cut=10.0)
drag_wide = full_response(wide)[1] - one_way(wide)[1]/T
assert close(drag_wide, S_drag, 2e-3)

sigmaM, SM, PiM = full_response(many)
sigmaMf, PiMf, SMone, PiMrep = one_way(many)
sigmaD, SD, PiD = full_response(dense)
sigmaDf, PiDf = one_way(dense)[:2]


def drag_of(M):
    return full_response(M)[1] - one_way(M)[1]/T


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough, regime of lightly doped n-type Si)")
show("temperature", T, "K")
show("carrier density", n*1e-6, "cm^-3")
show("valley mass", m/m_e, "m_e")
show("sound speed", s, "m/s")
show("mass density", BASE['rho'], "kg/m^3")
show("deformation potential", BASE['Xi']/e, "eV")
show("impurity time tau_i", BASE['tau_i']*1e12, "ps")
show("phonon time tau_p", tau_p*1e9, "ns")
show("phonon cutoff / thermal wavenumber", BASE['cut'])
print("TWO-MODE MODEL")
show("thermal wavenumber", kth*1e-9, "nm^-1")
show("chemical potential / kT", mu/kT)
show("G/(n m)", G/(n*m), "1/s")
show("G / its slow-sound formula", G/G_elastic)
show("G", G, "kg/(m^3 s)")
show("Gamma_e", Gamma_e, "kg/(m^3 s)")
show("Gamma_p", Gamma_p, "kg/(m^3 s)")
show("A", A, "J/(m^3 K)")
show("n s_e", n*s_e, "J/(m^3 K)")
show("u/v under E", ratio_u_v)
show("mobility n e/G", mu_ac*1e4, "cm^2/(V s)")
show("mobility, phonons free", sigma2/(n*e)*1e4, "cm^2/(V s)", 6)
show("mobility, phonons frozen", sigma2f/(n*e)*1e4, "cm^2/(V s)", 6)
show("S diffusion", S_diff*1e3, "mV/K")
show("S drag", S_drag*1e3, "mV/K")
show("S total", S2*1e3, "mV/K")
show("T*S", T*S2*1e3, "mV")
show("Pi, phonons free", Pi2*1e3, "mV")
show("Pi, phonons frozen", Pi2f*1e3, "mV")
show("share of Pi lost by freezing", 100*(1 - Pi2f/Pi2), "%")
print("AT 1 A/cm^2, UNIFORM T (magnitudes)")
current = 1e4
show("electron drift", current/(n*e), "m/s")
show("phonon drift", ratio_u_v*current/(n*e), "m/s")
show("electron heat current", abs(Pi2f)*current*1e-4, "W/cm^2")
show("phonon heat current", abs(Pi2 - Pi2f)*current*1e-4, "W/cm^2")
print("RESOLVED MODEL (4 electron functions, 80 phonon wavenumbers)")
show("mobility", sigmaM/(n*e)*1e4, "cm^2/(V s)")
show("mobility gain from free phonons", 100*(sigmaM/sigmaMf - 1), "%")
show("S total", SM*1e3, "mV/K")
show("S drag", drag_of(many)*1e3, "mV/K")
show("Pi free", PiM*1e3, "mV")
show("Pi frozen", PiMf*1e3, "mV")
show("one-way S / full S", SMone/SM, "", 7)
show("1e17 cm^-3: mobility gain", 100*(sigmaD/sigmaDf - 1), "%")
show("1e17 cm^-3: share of Pi lost", 100*(1 - PiDf/PiD), "%")
print("NEGLECTED EFFECTS")
show("S drag if tau_p ~ 1/q", drag_of(tau1)*1e3, "mV/K")
show("S drag if tau_p ~ 1/q^2", drag_of(tau2)*1e3, "mV/K")
m_cond = 3/(2/LIGHT + 1/HEAVY)
show("valley mass / conductivity mass", m/m_e/m_cond)
show("degeneracy shift of mu/kT", n/(2**1.5*two['Nc']), "", 2)
show("occupation of a 60 meV phonon", 1/np.expm1(0.06*e/kT), "", 2)
show("impurity share of friction", 100*Gamma_e/(Gamma_e + G), "%", 3)
show("phonon mean free path", s*tau_p*1e6, "um")
show("field where drift = sound speed", s*n*e/sigma2*1e-2, "V/cm", 3)
print("no test failed")
```

Printed output:

```
INPUTS (rough, regime of lightly doped n-type Si)
temperature: 100 K
carrier density: 1e+15 cm^-3
valley mass: 0.3214 m_e
sound speed: 9000 m/s
mass density: 2330 kg/m^3
deformation potential: 9 eV
impurity time tau_i: 10 ps
phonon time tau_p: 2 ns
phonon cutoff / thermal wavenumber: 8
TWO-MODE MODEL
thermal wavenumber: 0.2696 nm^-1
chemical potential / kT: -8.572
G/(n m): 4.807e+11 1/s
G / its slow-sound formula: 0.9802
G: 140.7 kg/(m^3 s)
Gamma_e: 29.28 kg/(m^3 s)
Gamma_p: 4.324e+05 kg/(m^3 s)
A: 700.6 J/(m^3 K)
n s_e: 0.1529 J/(m^3 K)
u/v under E: 0.0003254
mobility n e/G: 1.138e+04 cm^2/(V s)
mobility, phonons free: 9425.56 cm^2/(V s)
mobility, phonons frozen: 9423.02 cm^2/(V s)
S diffusion: -0.9541 mV/K
S drag: -1.423 mV/K
S total: -2.377 mV/K
T*S: -237.7 mV
Pi, phonons free: -237.7 mV
Pi, phonons frozen: -95.41 mV
share of Pi lost by freezing: 59.86 %
AT 1 A/cm^2, UNIFORM T (magnitudes)
electron drift: 62.42 m/s
phonon drift: 0.02031 m/s
electron heat current: 0.09541 W/cm^2
phonon heat current: 0.1423 W/cm^2
RESOLVED MODEL (4 electron functions, 80 phonon wavenumbers)
mobility: 1.023e+04 cm^2/(V s)
mobility gain from free phonons: 0.2826 %
S total: -2.206 mV/K
S drag: -1.287 mV/K
Pi free: -220.6 mV
Pi frozen: -91.92 mV
one-way S / full S: 1.000102
1e17 cm^-3: mobility gain: 25.04 %
1e17 cm^-3: share of Pi lost: 65.01 %
NEGLECTED EFFECTS
S drag if tau_p ~ 1/q: -1.255 mV/K
S drag if tau_p ~ 1/q^2: -1.572 mV/K
valley mass / conductivity mass: 1.244
degeneracy shift of mu/kT: 6.7e-05
occupation of a 60 meV phonon: 0.00095
impurity share of friction: 17.2 %
phonon mean free path: 18 um
field where drift = sound speed: 95.5 V/cm
no test failed
```
